# Electromechanical Collapse of a Dielectric Film with Logarithmic-Strain Elasticity: a numerical check

```python
"""
Electromechanical collapse of a linear dielectric film at fixed voltage.

Result under test: if true compressive stress is K*ln(1/r), r = d/d0, then
collapse occurs at r = exp(-1/2), with nominal field V/d0 equal to
    exp(-1/2)*sqrt(K/(kappa*eps)).
Fixed area: kappa = 1, K = constrained modulus M.
Free incompressible film: kappa = 2, K = Young modulus Y.
eps is the permittivity, d0 and d are initial and current thickness.
The dimensionless load is f = eps*(V/d0)**2/K. Energies are per initial
volume and divided by K; at fixed voltage they include the source's work.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

ratio_grid = np.linspace(0.1, 1.0, 20001)
ratio_mid = 0.5 * (ratio_grid[1:] + ratio_grid[:-1])


def fixed_area_elastic(r):
    return r * np.log(r) - r + 1.0


def hencky_elastic(r):
    return 0.5 * np.log(r) ** 2


def neo_hookean_elastic(r):
    return (2.0 / r + r**2 - 3.0) / 6.0


def find_collapse(elastic, capacitance_power):
    """Find the last load for which the energy has a local minimum."""
    stored = elastic(ratio_grid)
    electric = 0.5 * ratio_grid ** (-capacitance_power)
    low, high = 0.01, 2.0
    assert np.diff(stored - low * electric).min() < 0
    assert np.diff(stored - high * electric).min() > 0
    for _ in range(50):
        load = 0.5 * (low + high)
        if np.diff(stored - load * electric).min() < 0:
            low = load
        else:
            high = load
    change = np.diff(stored - low * electric)
    return ratio_mid[np.argmin(change)], low


# The fixed-area energy is the work done against the true stress.
for r in (0.4, 0.6, 0.9):
    work = quad(lambda s: np.log(1.0 / s), r, 1.0)[0]
    assert abs(work - fixed_area_elastic(r)) < 1e-10

# Collapse found from energy landscapes, compared with the derived results.
r_fixed, f_fixed = find_collapse(fixed_area_elastic, 1.0)
r_free, f_free = find_collapse(hencky_elastic, 2.0)
r_kirchhoff, f_kirchhoff = find_collapse(hencky_elastic, 1.0)
for r_found, f_found, kappa in ((r_fixed, f_fixed, 1),
                                (r_free, f_free, 2)):
    assert abs(r_found - np.exp(-0.5)) < 2e-4
    assert abs(f_found - np.exp(-1.0) / kappa) < 1e-6
assert abs(r_kirchhoff - np.exp(-1.0)) < 2e-4
assert abs(f_kirchhoff - 2.0 / np.e) < 1e-6


# Three-dimensional logarithmic elasticity with volume conservation.
def film_elastic(l1, l2):
    return (l1**2 + l2**2 + (l1 + l2)**2) / 3.0


def relaxed_tension_energy(l1):
    best = minimize_scalar(lambda l2: film_elastic(l1, l2),
                           bracket=(-1.0, 1.0))
    return best.fun


for axial_strain in (-0.3, 0.2, 0.5):
    step = 1e-3
    true_stress = (relaxed_tension_energy(axial_strain + step)
                   - relaxed_tension_energy(axial_strain - step)) / (2 * step)
    assert abs(true_stress - axial_strain) < 1e-6


def run_film(load):
    """Relax unequal lateral strains downhill at fixed voltage."""
    def energy(l1, l2):
        return film_elastic(l1, l2) - 0.5 * load * np.exp(2 * (l1 + l2))

    def velocity(_, strains):
        l1, l2 = strains
        h = 1e-5
        return [-(energy(l1 + h, l2) - energy(l1 - h, l2)) / (2 * h),
                -(energy(l1, l2 + h) - energy(l1, l2 - h)) / (2 * h)]

    def runaway(_, strains):
        return strains[0] + strains[1] - 1.5

    runaway.terminal = True
    return solve_ivp(velocity, (0, 400), [0.02, -0.01],
                     events=runaway, rtol=1e-8, atol=1e-10)


critical_load_free = np.exp(-1.0) / 2.0
below = run_film(0.99**2 * critical_load_free)
above = run_film(1.01**2 * critical_load_free)
assert below.status == 0 and above.status == 1
l1_end, l2_end = below.y[:, -1]
assert abs(l1_end - l2_end) < 1e-6
ratio_end = np.exp(-l1_end - l2_end)
field_squared = 0.99**2 * critical_load_free / ratio_end**2
maxwell_thickness, maxwell_lateral = -field_squared / 2, field_squared / 2
strain_from_stress = maxwell_thickness - 0.5 * (2 * maxwell_lateral)
assert abs(np.log(ratio_end) - strain_from_stress) < 1e-5

# Fixed charge, uniform thickness: one minimum only, also beyond the
# voltage-controlled limit. Stability against uneven thinning is not tested.
charge_ratios = []
for elastic, power in ((fixed_area_elastic, 1), (hencky_elastic, 2)):
    for charge_load in (0.5, 3.0):
        total = elastic(ratio_grid) + 0.5 * charge_load * ratio_grid**power
        rising = np.diff(total) > 0
        assert not rising[0] and rising[-1]
        assert np.count_nonzero(rising[1:] != rising[:-1]) == 1
        charge_ratios.append(ratio_grid[np.argmin(total)])
assert charge_ratios[1] < np.exp(-0.5)
assert charge_ratios[3] < np.exp(-0.5)

# Soft silicone actuator: rough typical inputs, SI units internally.
young = 0.3e6
relative_permittivity = 3.0
thickness = 50e-6
strength = 1.0e8
bulk_modulus = 1.0e9
conductivity = 1e-12
heat_transfer = 10.0
permittivity_power = 0.2
relaxed_fraction = 0.8
temperature, hot_temperature = 300.0, 350.0
eps = relative_permittivity * const.epsilon_0
MV_CM = 1e8

true_critical = np.sqrt(young / (2 * eps))
nominal_critical = np.exp(-0.5) * true_critical
voltage_critical = nominal_critical * thickness
numerical_nominal = np.sqrt(f_free * young / eps)
assert abs(numerical_nominal / nominal_critical - 1) < 1e-5

# The same result through atomic units, where eps = relative value/(4*pi).
bohr = const.value('Bohr radius')
hartree = const.value('Hartree energy')
field_unit = const.value('atomic unit of electric field')
young_atomic = young / (hartree / bohr**3)
nominal_atomic = np.exp(-0.5) * np.sqrt(
    4 * np.pi * young_atomic / (2 * relative_permittivity))
assert abs(nominal_atomic * field_unit / nominal_critical - 1) < 1e-7

# Effects outside the ideal model.
r_neo, f_neo = find_collapse(neo_hookean_elastic, 2.0)
assert abs(r_neo - 4 ** (-1 / 3)) < 2e-4
assert abs(f_neo - 4 ** (-1 / 3) / 4) < 1e-6
neo_change = np.sqrt(f_neo / f_free) - 1
cap_power = 2.0 - permittivity_power
r_variable, f_variable = find_collapse(hencky_elastic, cap_power)
assert abs(r_variable - np.exp(-1 / cap_power)) < 2e-4
assert abs(f_variable - 2 / (np.e * cap_power**2)) < 1e-6
variable_change = np.sqrt(f_variable / f_free) - 1
permittivity_drop = 1 - r_variable**permittivity_power
modulus_crossover = 2 * eps * strength**2
runaway_ratio = nominal_critical / strength
assert true_critical < strength and runaway_ratio < np.exp(-0.5)
volume_strain = eps * true_critical**2 / (6 * bulk_modulus)
heating = (conductivity * true_critical**2 * thickness * np.exp(-0.5)
           / (2 * heat_transfer))
relaxation_change = np.sqrt(relaxed_fraction) - 1
temperature_change = np.sqrt(hot_temperature / temperature) - 1
constrained_modulus = bulk_modulus + 4 * young / 9
bonded_nominal = np.exp(-0.5) * np.sqrt(constrained_modulus / eps)
assert bonded_nominal > strength

print("GENERAL RESULTS (dimensionless)")
print(f"Collapse ratio, formula: {np.exp(-0.5):.4f}")
print(f"Collapse ratio, fixed area, numerical: {r_fixed:.4f}")
print(f"Collapse ratio, free film, numerical: {r_free:.4f}")
print(f"Nominal field/sqrt(M/eps), fixed area: {np.sqrt(f_fixed):.4f}")
print(f"Nominal field/sqrt(Y/eps), free film: {np.sqrt(f_free):.4f}")
print(f"Fixed area, Kirchhoff law, ratio: {r_kirchhoff:.4f}")
print(f"Same law, field/sqrt(M/eps): {np.sqrt(f_kirchhoff):.4f}")
print(f"Fixed charge, load 3, fixed-area ratio: {charge_ratios[1]:.3f}")
print(f"Fixed charge, load 3, free-film ratio: {charge_ratios[3]:.3f}")
print(f"Flow at 0.99 critical voltage, final ratio: {ratio_end:.4f}")
print("SILICONE FILM: ROUGH INPUTS")
print(f"Young modulus: {young/1e6:.2f} MPa")
print(f"Relative permittivity: {relative_permittivity:.1f}")
print(f"Initial thickness: {thickness*1e6:.1f} um")
print(f"Electrical strength (true field): {strength/MV_CM:.2f} MV/cm")
print(f"Bulk modulus: {bulk_modulus/1e9:.1f} GPa")
print(f"Leakage conductivity: {conductivity:.1e} S/m")
print(f"Heat transfer per face: {heat_transfer:.1f} W/(m2 K)")
print("FREE FILM: MAIN RESULTS")
print(f"Critical nominal field: {nominal_critical/MV_CM:.4f} MV/cm")
print(f"Same field: {nominal_critical*1e-10:.5f} V/angstrom")
print(f"Critical true field: {true_critical/MV_CM:.4f} MV/cm")
print(f"Critical voltage, raised slowly: {voltage_critical/1e3:.3f} kV")
print(f"Thickness at collapse: {thickness*np.exp(-0.5)*1e6:.2f} um")
print(f"Effective pressure at collapse: {eps*true_critical**2/1e6:.3f} MPa")
for fraction in (0.5, 0.9, 0.99):
    load = fraction**2 * critical_load_free
    r = brentq(lambda x: x**2*np.log(1/x)-load, np.exp(-0.5), 1.0)
    field = fraction * nominal_critical / r / MV_CM
    print(f"At {fraction:.2f} Vc: ratio {r:.4f}, true field {field:.4f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"True critical field/electrical strength: {true_critical/strength:.3f}")
print(f"Ratio when runaway reaches strength: {runaway_ratio:.3f}")
print(f"Modulus where strength takes over: {modulus_crossover/1e6:.3f} MPa")
print(f"Neo-Hookean collapse ratio: {r_neo:.4f}")
print(f"Neo-Hookean field change: {100*neo_change:.1f} %")
print(f"Assumed permittivity exponent: {permittivity_power:.1f}")
print(f"Permittivity drop at its collapse: {100*permittivity_drop:.1f} %")
print(f"Collapse ratio with this change: {r_variable:.4f}")
print(f"Field change from permittivity: {100*variable_change:.1f} %")
print(f"Volume strain at collapse: {volume_strain:.1e}")
print(f"Assumed relaxed modulus fraction: {relaxed_fraction:.2f}")
print(f"Field change from relaxation: {100*relaxation_change:.1f} %")
print(f"Temperatures compared: {temperature:.0f}, {hot_temperature:.0f} K")
print(f"Field change if Y scales with T: {100*temperature_change:.1f} %")
print(f"Leakage heating at collapse: {heating:.4f} K")
print(f"Formal limit, wide film, rigid plates: {bonded_nominal/MV_CM:.1f} MV/cm")
print("success")
```

Running it gives:

```
GENERAL RESULTS (dimensionless)
Collapse ratio, formula: 0.6065
Collapse ratio, fixed area, numerical: 0.6065
Collapse ratio, free film, numerical: 0.6065
Nominal field/sqrt(M/eps), fixed area: 0.6065
Nominal field/sqrt(Y/eps), free film: 0.4289
Fixed area, Kirchhoff law, ratio: 0.3679
Same law, field/sqrt(M/eps): 0.8578
Fixed charge, load 3, fixed-area ratio: 0.223
Fixed charge, load 3, free-film ratio: 0.489
Flow at 0.99 critical voltage, final ratio: 0.6661
SILICONE FILM: ROUGH INPUTS
Young modulus: 0.30 MPa
Relative permittivity: 3.0
Initial thickness: 50.0 um
Electrical strength (true field): 1.00 MV/cm
Bulk modulus: 1.0 GPa
Leakage conductivity: 1.0e-12 S/m
Heat transfer per face: 10.0 W/(m2 K)
FREE FILM: MAIN RESULTS
Critical nominal field: 0.4558 MV/cm
Same field: 0.00456 V/angstrom
Critical true field: 0.7515 MV/cm
Critical voltage, raised slowly: 2.279 kV
Thickness at collapse: 30.33 um
Effective pressure at collapse: 0.150 MPa
At 0.50 Vc: ratio 0.9504, true field 0.2398 MV/cm
At 0.90 Vc: ratio 0.7854, true field 0.5223 MV/cm
At 0.99 Vc: ratio 0.6661, true field 0.6774 MV/cm
NEGLECTED EFFECTS
True critical field/electrical strength: 0.751
Ratio when runaway reaches strength: 0.456
Modulus where strength takes over: 0.531 MPa
Neo-Hookean collapse ratio: 0.6299
Neo-Hookean field change: -7.5 %
Assumed permittivity exponent: 0.2
Permittivity drop at its collapse: 10.5 %
Collapse ratio with this change: 0.5737
Field change from permittivity: 11.1 %
Volume strain at collapse: 2.5e-05
Assumed relaxed modulus fraction: 0.80
Field change from relaxation: -10.6 %
Temperatures compared: 300, 350 K
Field change if Y scales with T: 8.0 %
Leakage heating at collapse: 0.0086 K
Formal limit, wide film, rigid plates: 37.2 MV/cm
success
```
